# Four transconductances from two end charges

## 1. One potential node at each channel point

In a common-gate silicon nMOS stage the signal enters at the source, while gate and body stay at fixed potentials. With the drain at signal ground, the input conductance of such a stage is proportional to the electron charge per area at the source end of the channel.

**Conventions.** $V_G$, $V_S$ and $V_D$ are gate, source and drain voltages referred to the body. $V$ is the channel voltage (electron quasi-Fermi voltage); it runs from $V_S$ at the source end to $V_D$ at the drain end. $I_D$ is positive into the drain, $|Q_i|$ is the magnitude of the electron charge per area, and $U_T=k_BT/q_e$.

**Premises.** The channel is uniform and long enough for one-dimensional electrostatics at each point. Mobility $\mu$, width $W$ and length $L$ do not depend on bias. Electrons obey Boltzmann statistics and the Einstein relation. Charges follow the terminal voltages quasi-statically, and the gate and body carry no static current.

At each channel point the surface potential $u$, measured from a fixed reference, is a single node between two capacitors per area: $C_{ox}$ to the gate and a constant $C_d$ to the body. Charge balance reads

$$C_{ox}(V_G-V_0-u)=|Q_i|+C_d\,u .$$

The constant $V_0$ absorbs the flat-band voltage and the depletion charge at $u=0$.

**Predict.** Suppose there is no mobile charge. By how much does $u$ move when $V_G$ rises by 1 mV?

**Answer.** The capacitors form a divider, so $u$ moves by $1/n$ mV, with

$$n=1+\frac{C_d}{C_{ox}} .$$

With mobile charge present, the balance becomes

$$u=V_P-\frac{|Q_i|}{nC_{ox}},\qquad V_P=\frac{V_G-V_0}{n}.$$

The reference for $u$ is chosen so that the Boltzmann law has the prefactor $nC_{ox}U_T$:

$$|Q_i|=nC_{ox}U_T\,e^{(u-V)/U_T}.$$

Let $q=|Q_i|/(nC_{ox}U_T)$. Taking the logarithm and inserting $u$ gives

$$q+\ln q=\frac{V_P-V}{U_T},\qquad q=W_0\!\left(e^{(V_P-V)/U_T}\right),$$

where $W_0$ is the principal Lambert function, defined by $W_0(z)e^{W_0(z)}=z$. The node is solved in closed form, from small to large $q$.

## 2. The current

With $x$ running from source to drain, drift and diffusion add up to

$$I_D=\mu W\left(|Q_i|\frac{du}{dx}-U_T\frac{d|Q_i|}{dx}\right).$$

**Predict.** Can the two terms be merged into one?

**Answer.** Yes. Differentiating the Boltzmann law gives $U_T\,d|Q_i|=|Q_i|(du-dV)$, so the bracket equals $|Q_i|\,dV/dx$. The current is the same at every $x$; integrating over the length gives

$$I_D=\mu\frac{W}{L}\int_{V_S}^{V_D}|Q_i|\,dV .$$

In the model, $dV=-U_T(1+1/q)\,dq$. Hence, with $q_s=q(V_S)$ and $q_d=q(V_D)$,

$$I_D=I_0\left[\left(\frac{q_s^2}{2}+q_s\right)-\left(\frac{q_d^2}{2}+q_d\right)\right],\qquad I_0=\mu\frac{W}{L}\,nC_{ox}U_T^2 .$$

## 3. Source and drain: read off the end charges

Define

$$g_{ms}=-\frac{\partial I_D}{\partial V_S},\qquad g_{md}=\frac{\partial I_D}{\partial V_D},\qquad g_m=\frac{\partial I_D}{\partial V_G},$$

each with the other two body-referred voltages fixed.

**Predict.** Moving $V_S$ changes the charge near the source and the potential along the channel. How much of this must be worked out to find $g_{ms}$?

**Answer.** None of it. At fixed $V_G$ the integrand is a fixed function of $V$, and $V_S$ is just the lower limit of the integral. The fundamental theorem of calculus gives

$$g_{ms}=\mu\frac{W}{L}|Q_i(V_S)|,\qquad g_{md}=\mu\frac{W}{L}|Q_i(V_D)| .$$

The closed form agrees. From $q+\ln q=(V_P-V)/U_T$,

$$\frac{dq}{dV}=-\frac{q}{U_T(1+q)} .$$

Since $d(q^2/2+q)=(1+q)\,dq$, the factor $1+q$ cancels. What remains is $g_{ms}=G_0q_s$ and $g_{md}=G_0q_d$, with $G_0=I_0/U_T$.

## 4. The gate: a difference of end charges

The gate voltage sits inside the integrand, so this derivative needs one more idea.

**Predict.** The charge depends on $V_G$ and $V$ through $V_P-V$ alone. What does this say about its two partial derivatives?

**Answer.** They are proportional:

$$\frac{\partial|Q_i|}{\partial V_G}=-\frac1n\frac{\partial|Q_i|}{\partial V}.$$

The integral over $V$ now undoes the derivative:

$$g_m=-\frac{\mu}{n}\frac{W}{L}\int_{V_S}^{V_D}\frac{\partial|Q_i|}{\partial V}\,dV
\quad\Longrightarrow\quad n\,g_m=g_{ms}-g_{md}.$$

If $V_S=V_D$, the end charges are equal and $g_m=0$, while $g_{ms}=g_{md}$ stays positive.

## 5. The body: shift all four terminals

Let $v_G,v_S,v_D,v_B$ be potentials referred to a common ground, so that $V_G=v_G-v_B$ and likewise for source and drain. Define $g_{mb}=\partial I_D/\partial v_B$ with $v_G,v_S,v_D$ held.

**Predict.** What happens to $I_D$ if all four potentials rise by the same amount?

**Answer.** Nothing, because all body-referred voltages stay put. The four partial derivatives therefore add to zero. The source derivative is $-g_{ms}$, which gives the sum rule

$$g_m+g_{mb}+g_{md}=g_{ms}.$$

Subtract $g_{md}$ and use $g_{ms}-g_{md}=n\,g_m$:

$$\boxed{g_{mb}=(n-1)\,g_m=\frac{C_d}{C_{ox}}\,g_m}$$

No step assumed small or large $q$, so in this model the relation holds at every inversion level.

## 6. Put in numbers

Take $T=$ 300 K. The static dielectric constant of Si is 11.7 (300 K, compiled value, Ioffe Institute). An assumed fixed depletion width of 40 nm then gives $C_d=\varepsilon_r\varepsilon_0/w_d=$ 0.00259 F/m². The remaining parameters are assumed too: $C_{ox}=$ 0.01 F/m², $\mu=$ 300 cm²/(V s), $W/L=$ 10 and $V_0=$ 0.4 V. They describe a model transistor with

- $n=$ 1.259
- $U_T=$ 25.9 mV
- $G_0=$ 97.6 µA/V

Set $V_S=$ 0.2 V and $V_D=$ 0.3 V, and compare three gate voltages.

**Predict.** As the gate voltage rises from A to C, which of these changes: $g_m$, $g_{mb}$, or their ratio?

| Level | $V_G$ (V) | $q_s$ | $q_d$ | $g_{ms}$ (µA/V) | $g_{md}$ (µA/V) | $g_m$ (µA/V) | $g_{mb}$ (µA/V) | $g_{mb}/g_m$ |
|---|---|---|---|---|---|---|---|---|
| A | 0.5 | 0.00934 | 1.97 × 10⁻⁴ | 0.912 | 0.0192 | 0.709 | 0.184 | 0.259 |
| B | 0.65 | 0.547 | 0.0194 | 53.4 | 1.89 | 40.9 | 10.6 | 0.259 |
| C | 0.9 | 5.86 | 2.75 | 572 | 268 | 241 | 62.5 | 0.259 |

**Answer.** Both transconductances grow, while their ratio stays at $n-1=$ 0.259. At level A the source charge is below a tenth of $nC_{ox}U_T$; at level C it is more than five times that unit.

The body entry can also be found without the sum rule. At level B, hold $v_G,v_S,v_D$ and move the body up and down by 1 mV. All three body-referred voltages then move the opposite way. Put them into the closed-form current, and divide the difference of the two currents by twice the step. The quotient is 10.6 µA/V, against 10.6 µA/V from the sum rule.

## 7. What the source input sees

For small quasi-static signals, written in lower case with lower-case subscripts,

$$i_d=g_mv_g+g_{mb}v_b+g_{md}v_d-g_{ms}v_s .$$

In the common-gate connection, $v_g=v_b=0$. Let a load conductance $G_L$ join the drain to signal ground, so $i_d=-G_Lv_d$.

**Predict.** With the drain held at signal ground, is the input conductance $g_m$, $g_m+g_{mb}$, or something else?

**Answer.** It is $g_{ms}=g_m+g_{mb}+g_{md}$, since the current into the source is $-i_d=g_{ms}v_s$. Raising the source is equivalent to lowering gate, body and drain together.

With the load in place, eliminating $i_d$ gives

$$\frac{v_d}{v_s}=\frac{g_{ms}}{G_L+g_{md}},\qquad
G_{in}=\frac{-i_d}{v_s}=\frac{g_{ms}G_L}{G_L+g_{md}} .$$

At level B, with an assumed $G_L=$ 20 µA/V, the voltage gain is 2.44 and the input conductance is 48.8 µA/V.

**Predict.** Now let the body follow the source for signals only, with all bias voltages unchanged, and hold the drain at signal ground. Does the input conductance rise or fall?

**Answer.** With $v_b=v_s$, the body term cancels part of the source term. The input conductance falls from $g_{ms}$ to $g_{ms}-g_{mb}=g_m+g_{md}$. At level B this is a change from 53.4 to 42.8 µA/V.

## 8. Compare with the general statement

Which results used the constant capacitor $C_d$? The end-charge formulas used the current integral, and the sum rule used the common shift. Neither needed $C_d$ to be constant. The factor $n$ did.

Replace $C_du$ by a smooth increasing body charge $Q_B(u)$, with slope $C_b(u)=dQ_B/du$. Keep the Boltzmann law and the current integral. Differentiating the charge balance gives

$$C_{ox}\,dV_G=(C_{ox}+C_b)\,du+d|Q_i|,\qquad d|Q_i|=\frac{|Q_i|}{U_T}(du-dV).$$

**Predict.** Will the gate and channel derivatives of $|Q_i|$ still be proportional?

**Answer.** Yes, point by point. Eliminating $du$ gives

$$\frac{\partial|Q_i|}{\partial V_G}=-\frac{1}{n(u)}\frac{\partial|Q_i|}{\partial V},\qquad n(u)=1+\frac{C_b(u)}{C_{ox}} .$$

The factor now varies along the channel, so it stays inside the integral:

$$g_m=\mu\frac{W}{L}\int_{|Q_i(V_D)|}^{|Q_i(V_S)|}\frac{d|Q_i|}{n(u)} .$$

For unequal end charges, let $1/\bar n$ be the mean of $1/n(u)$ over this charge interval. Then

$$\bar n\,g_m=g_{ms}-g_{md},\qquad g_{mb}=(\bar n-1)\,g_m .$$

The general relation has the same form as the model's, with $\bar n$ set by the bias. A constant $C_b=C_d$ makes $\bar n=n$ at every bias, which returns the boxed result.